# Capacitance of a leaky thin-oxide capacitor from readings at two frequencies: test program

```python
"""
Two-frequency recovery of the capacitance of a leaky capacitor.
Circuit: capacitance C parallel to leakage conductance G, in series with R.
A parallel-mode meter reports Cm and D, where Y = omega*Cm*(D + j).
Result under test, with S = Cm*(1 + D^2) at frequencies f_lo and f_hi:
    C = (f_hi^2 S_hi - f_lo^2 S_lo) / (f_hi^2 - f_lo^2)
Also tested: recovery of G and R, the law for reading errors, the minimum
of D, failure with a trap branch, and a second circuit with the same Z.
All quantities are in SI units inside the program.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def admittance_from_time_domain(C, G, R, f):
    """Drive the circuit with cos(theta), let it settle, average the current."""
    w = 2*np.pi*f
    decay = w*C/(1/R + G)                  # relaxation time in radians
    periods = int(np.ceil(35*decay/(2*np.pi))) + 1
    start = 2*np.pi*periods
    theta = start + 2*np.pi*np.arange(400)/400

    def slope(th, v):
        return ((np.cos(th) - v)/R - G*v)/(w*C)

    sol = solve_ivp(slope, (0, start + 2*np.pi), [0.0], method="DOP853",
                    t_eval=theta, rtol=1e-10, atol=1e-12, max_step=0.05)
    assert sol.success
    current = (np.cos(theta) - sol.y[0])/R
    return (2*np.mean(current*np.cos(theta))
            - 2j*np.mean(current*np.sin(theta)))


def meter(Y, f):
    """Parallel-mode readings Cm and D of an admittance."""
    return Y.imag/(2*np.pi*f), Y.real/Y.imag


def recover(f_lo, lo, f_hi, hi):
    """Elements C, G and the two values of R from the readings (Cm, D)."""
    S_lo, S_hi = lo[0]*(1 + lo[1]**2), hi[0]*(1 + hi[1]**2)
    w_lo, w_hi = 2*np.pi*f_lo, 2*np.pi*f_hi
    C = (f_hi**2*S_hi - f_lo**2*S_lo)/(f_hi**2 - f_lo**2)
    G = np.sqrt(C*(S_lo - S_hi)*w_lo**2*w_hi**2/(w_hi**2 - w_lo**2))
    R_lo = lo[1]/(w_lo*S_lo) - G/(G**2 + (w_lo*C)**2)
    R_hi = hi[1]/(w_hi*S_hi) - G/(G**2 + (w_hi*C)**2)
    return C, G, R_lo, R_hi


def impedance(C, G, R, f):
    return R + 1/(G + 2j*np.pi*f*C)


f_lo, f_hi = 1e6, 5e6
C0, G0, R0 = 100e-12, 0.5e-3, 200.0

# Readings and recovery for three different circuits, from the time domain
for C, G, R in [(C0, G0, R0), (30e-12, 2e-3, 50.0), (400e-12, 1e-4, 500.0)]:
    readings = []
    for f in (f_lo, f_hi):
        w = 2*np.pi*f
        Cm, D = meter(admittance_from_time_domain(C, G, R, f), f)
        assert np.isclose(Cm, C/((1 + R*G)**2 + (w*R*C)**2), rtol=1e-5, atol=0)
        assert np.isclose(D, G*(1 + R*G)/(w*C) + w*R*C, rtol=1e-5, atol=0)
        S = Cm*(1 + D**2)
        assert np.isclose(S, C + G**2/(w**2*C), rtol=1e-5, atol=0)
        assert Cm < C < S
        readings.append((Cm, D))
    found = recover(f_lo, readings[0], f_hi, readings[1])
    assert np.allclose(np.array(found)/np.array([C, G, R, R]), 1, atol=1e-3)
    assert abs(found[0]/C - 1) < 1e-5

# Worked example: readings rounded as on a meter display
shown = []
for f in (f_lo, f_hi):
    Cm, D = meter(admittance_from_time_domain(C0, G0, R0, f), f)
    shown.append((round(Cm*1e12, 2)*1e-12, round(D, 4)))
lo, hi = shown
S_lo, S_hi = lo[0]*(1 + lo[1]**2), hi[0]*(1 + hi[1]**2)
C, G, R_lo, R_hi = recover(f_lo, lo, f_hi, hi)
assert abs(C/C0 - 1) < 1e-3 and abs(G/G0 - 1) < 2e-3
assert abs(R_lo - R0) < 1 and abs(R_hi - R0) < 1

# Reading errors: predicted first-order response against finite differences
Y_lo, Y_hi = (1/impedance(C0, G0, R0, f) for f in (f_lo, f_hi))


def C_with_errors(e_lo, p_lo, e_hi, p_hi):
    a = meter(Y_lo*(1 + e_lo)*np.exp(1j*p_lo), f_lo)
    b = meter(Y_hi*(1 + e_hi)*np.exp(1j*p_hi), f_hi)
    return recover(f_lo, a, f_hi, b)[0]


def weights(f1, f2):
    """Error weights at the low (f1) and high (f2) frequency."""
    s = []
    for f in (f1, f2):
        Cm, D = meter(1/impedance(C0, G0, R0, f), f)
        s.append(f**2*Cm*(1 + D**2)/(C0*(f2**2 - f1**2)))
    return s


w_lo, w_hi = weights(f_lo, f_hi)
D_lo, D_hi = meter(Y_lo, f_lo)[1], meter(Y_hi, f_hi)[1]
predicted = np.array([-w_lo, w_lo*D_lo, w_hi, -w_hi*D_hi])
h = 1e-5
numeric = np.array([(C_with_errors(*(h*u)) - C_with_errors(*(-h*u)))/(2*h*C0)
                    for u in np.eye(4)])
assert np.allclose(predicted, numeric, rtol=1e-5, atol=1e-7)
assert abs(w_hi - w_lo - 1) < 1e-10
phase = 0.01
shift_first_order = -w_hi*phase*D_hi
shift_actual = C_with_errors(0, 0, 0, phase)/C0 - 1
assert abs(shift_first_order - shift_actual) < 5*phase**2
close_lo, close_hi = weights(4.5e6, f_hi)
assert close_hi > 3*w_hi and close_lo > 3*w_lo

# Minimum of D over frequency


def loss(log_f):
    Z = impedance(C0, G0, R0, np.exp(log_f))
    return -Z.real/Z.imag


best = minimize_scalar(loss, bounds=(np.log(1e5), np.log(1e8)),
                       method="bounded", options={"xatol": 1e-9})
f_best = np.sqrt(G0*(1 + R0*G0)/R0)/(2*np.pi*C0)
D_min = 2*np.sqrt(R0*G0*(1 + R0*G0))
assert abs(np.exp(best.x)/f_best - 1) < 1e-5
assert abs(best.fun/D_min - 1) < 1e-9

# Trap branch (series resistor and capacitor) across C: the check must fail
C_trap, R_trap = 20e-12, 2500.0
trap_readings, C_parallel = [], []
for f in (f_lo, f_hi):
    w = 2*np.pi*f
    Y_inner = G0 + 1j*w*C0 + 1/(R_trap + 1/(1j*w*C_trap))
    C_parallel.append(Y_inner.imag/w)
    trap_readings.append(meter(1/(R0 + 1/Y_inner), f))
C_t, G_t, Rt_lo, Rt_hi = recover(f_lo, trap_readings[0],
                                 f_hi, trap_readings[1])
assert abs(Rt_lo - Rt_hi) > 10 and abs(C_t/C0 - 1) > 0.02

# Leakage that bypasses the series resistance: same impedance everywhere
R_bypass = R0 + 1/G0
R_branch = R0*(1 + R0*G0)
C_branch = C0/(1 + R0*G0)**2
f_scan = np.logspace(3, 10, 200)
Z_other = 1/(1/R_bypass + 1/(R_branch + 1/(2j*np.pi*f_scan*C_branch)))
assert np.allclose(Z_other, impedance(C0, G0, R0, f_scan), rtol=1e-10, atol=0)

pF = 1e12
print(f"model C = {C0*pF:.1f} pF, G = {G0*1e3:.3f} mS, R = {R0:.1f} ohm")
print(f"frequencies: low {f_lo/1e6:.1f} MHz, high {f_hi/1e6:.1f} MHz")
print(f"reading low : C' = {lo[0]*pF:.2f} pF, D = {lo[1]:.4f}")
print(f"reading high: C' = {hi[0]*pF:.2f} pF, D = {hi[1]:.4f}")
print(f"S low = {S_lo*pF:.3f} pF, S high = {S_hi*pF:.3f} pF")
print(f"f^2 S low  = {f_lo**2*S_lo:.3f} pF MHz^2")
print(f"f^2 S high = {f_hi**2*S_hi:.3f} pF MHz^2")
print(f"f_hi^2 - f_lo^2 = {(f_hi**2 - f_lo**2)/1e12:.2f} MHz^2")
print(f"recovered C = {C*pF:.3f} pF")
print(f"recovered G = {G*1e3:.4f} mS")
for name, f, r, S, R in (("low", f_lo, lo, S_lo, R_lo),
                         ("high", f_hi, hi, S_hi, R_hi)):
    w = 2*np.pi*f
    print(f"{name}: omega = {w:.5e} rad/s, omega C = {w*C*1e3:.4f} mS")
    print(f"{name}: Re Z = {r[1]/(w*S):.2f} ohm, "
          f"leaky part = {G/(G**2 + (w*C)**2):.2f} ohm, R = {R:.2f} ohm")
print(f"error weights at 1 and 5 MHz: {w_lo:.4f}, {w_hi:.4f}")
print(f"error weights at 4.5 and 5 MHz: {close_lo:.3f}, {close_hi:.3f}")
print(f"phase error at high frequency = {phase:.3f} rad")
print(f"change of C, first order = {100*shift_first_order:.3f} percent")
print(f"change of C, full        = {100*shift_actual:.3f} percent")
print(f"smallest D = {D_min:.4f} at f = {f_best/1e6:.3f} MHz")
print(f"trap branch: {C_trap*pF:.1f} pF, {R_trap:.0f} ohm, "
      f"time constant {C_trap*R_trap*1e9:.1f} ns")
print(f"with traps: parallel capacitance inside R, low "
      f"{C_parallel[0]*pF:.2f} pF, high {C_parallel[1]*pF:.2f} pF")
print(f"with traps: formula gives C = {C_t*pF:.2f} pF, G = {G_t*1e3:.4f} mS")
print(f"with traps: R low = {Rt_lo:.1f} ohm, R high = {Rt_hi:.1f} ohm")
print(f"other circuit: bypass resistance = {R_bypass:.1f} ohm")
print(f"other circuit: branch resistance = {R_branch:.1f} ohm")
print(f"other circuit: branch capacitance = {C_branch*pF:.2f} pF")
print("all good")
```

Output:

```
model C = 100.0 pF, G = 0.500 mS, R = 200.0 ohm
frequencies: low 1.0 MHz, high 5.0 MHz
reading low : C' = 81.58 pF, D = 1.0010
reading high: C' = 62.31 pF, D = 0.8034
S low = 163.323 pF, S high = 102.528 pF
f^2 S low  = 163.323 pF MHz^2
f^2 S high = 2563.202 pF MHz^2
f_hi^2 - f_lo^2 = 24.00 MHz^2
recovered C = 99.995 pF
recovered G = 0.5000 mS
low: omega = 6.28319e+06 rad/s, omega C = 0.6283 mS
low: Re Z = 975.45 ohm, leaky part = 775.50 ohm, R = 199.95 ohm
high: omega = 3.14159e+07 rad/s, omega C = 3.1414 mS
high: Re Z = 249.42 ohm, leaky part = 49.41 ohm, R = 200.01 ohm
error weights at 1 and 5 MHz: 0.0681, 1.0681
error weights at 4.5 and 5 MHz: 4.396, 5.396
phase error at high frequency = 0.010 rad
change of C, first order = -0.858 percent
change of C, full        = -0.846 percent
smallest D = 0.6633 at f = 2.639 MHz
trap branch: 20.0 pF, 2500 ohm, time constant 50.0 ns
with traps: parallel capacitance inside R, low 118.20 pF, high 105.77 pF
with traps: formula gives C = 108.83 pF, G = 0.5520 mS
with traps: R low = 124.1 ohm, R high = 221.3 ohm
other circuit: bypass resistance = 2200.0 ohm
other circuit: branch resistance = 220.0 ohm
other circuit: branch capacitance = 82.64 pF
all good
```
